\section*{Predissociation widths of a Morse state and their Airy oscillation with v}

\section*{Problem}

A diatomic molecule without rotation has a bound electronic state with the Morse curve $V_1$ and a repulsive state with the curve $V_2$,
\begin{equation}
V_1=D(1-e^{-ax})^2,\qquad V_2=C+Ae^{-bx},\qquad x=R-R_e .
\end{equation}
The curves cross once, at $x_c$ and energy $E_c$. A weak electronic coupling $W$, independent of $x$, joins the two states. The reduced mass is $\mu$. Hartree atomic units are used, so $\hbar=1$.

(a) Express the predissociation width $\Gamma_v$ of level $v$ through an overlap integral, with the normalization of the continuum fixed. Find the Morse levels and the classical vibrational frequency.

(b) Evaluate the overlap semiclassically in a form that remains finite when $E_v$ passes through $E_c$.

(c) Find the limits close to the crossing, far above it and far below it, and interpret them.

(d) Take $\mu=30000\,m_e$, $D=0.2\,E_h$, $a=1\,a_0^{-1}$, $W=2\times10^{-4}\,E_h$, $A=0.007\,E_h$, $b=8\,a_0^{-1}$, $C=-0.05\,E_h$. These are model parameters for no particular molecule. Compare the result of (b) with numerical golden-rule widths for $v=0$ to 40.

(e) When can the oscillation be followed from level to level? Compare with a crossing on the outer limb, made by $A=0.25\,E_h$, $b=3\,a_0^{-1}$, $C=-0.02\,E_h$.

\section*{Solution}

\subsection*{(a) Width, normalization and levels}

Let $c$ be the amplitude of the bound state $\chi_v$ and $b_{E'}$ that of the continuum state $\chi_{E'}$, with $\langle\chi_E|\chi_{E'}\rangle=\delta(E-E')$. Other vibrational levels are left out, which requires $\Gamma_v$ to be small compared with the level spacing. The coupled equations are
\begin{align}
(E-E_v)c&=W\int dE'\,\langle\chi_v|\chi_{E'}\rangle b_{E'},\\
(E-E')b_{E'}&=W\langle\chi_{E'}|\chi_v\rangle c .
\end{align}
For outgoing fragments the second equation is solved with $E-E'+i0$ in the denominator. Inserting $b_{E'}$ into the first gives
\begin{equation}
E-E_v=W^2\int dE'\,\frac{|\langle\chi_{E'}|\chi_v\rangle|^2}{E-E'+i0}.
\end{equation}
The imaginary part of $1/(E-E'+i0)$ is $-\pi\delta(E-E')$. For weak coupling the right side may be taken at $E=E_v$. Since a decaying state has $\operatorname{Im}E=-\Gamma_v/2$,
\begin{equation}
\Gamma_v=2\pi W^2|\langle\chi_E|\chi_v\rangle|^2,\qquad E=E_v>C. \label{gr}
\end{equation}

At large $x$, $\chi_E\to B\sin(kx+\delta)$ with $k=\sqrt{2\mu(E-C)}$. The singular part of the overlap of two such functions is $\frac{\pi}{2}B^2\delta(k-k')$, and $\delta(k-k')=(dE/dk)\,\delta(E-E')=(k/\mu)\,\delta(E-E')$. Hence $B=\sqrt{2\mu/(\pi k)}$.

For the levels, let $I(E)=\frac1\pi\int p\,dx$ be the action between the turning points. Its derivative is $dI/dE=\frac1\pi\int(\mu/p)\,dx=1/\omega$, where $\omega$ is the classical angular frequency. With $z=e^{ax}$,
\begin{equation}
\frac{dI}{dE}=\frac{\mu}{\pi a\sqrt{2\mu}}\int\frac{dz}{\sqrt{-(D-E)z^2+2Dz-D}}
=\frac{\sqrt{\mu/2}}{a\sqrt{D-E}},
\end{equation}
because the integral between the roots of the quadratic is $\pi/\sqrt{D-E}$. Integration from $I(0)=0$ gives $I=(\sqrt{2\mu}/a)(\sqrt D-\sqrt{D-E})$. Setting $I=v+\tfrac12$ and solving for $E$,
\begin{equation}
E_v=\omega_0(v+\tfrac12)-\frac{\omega_0^2(v+\tfrac12)^2}{4D},\qquad \omega_0=a\sqrt{\frac{2D}{\mu}},
\end{equation}
\begin{equation}
\omega_v=\frac{dE_v}{dv}=\omega_0-\frac{\omega_0^2(v+\frac12)}{2D}.
\end{equation}
Diagonalization of the Morse Hamiltonian agrees with these energies within $10^{-8}\,E_h$ for all 41 levels.

\subsection*{(b) The overlap}

In the momentum representation a turning point in $x$ is an ordinary point, $p=0$. This makes it suited to energies near $E_c$. There $\hat x=i\,d/dp$. Put $\phi=\mathcal A(p)\exp(-i\int_0^p x(p')dp')$ into $[p^2/2\mu+V(\hat x)]\phi=E\phi$. On $\mathcal A$ the operator $\hat x$ acts as $x(p)+i\,d/dp$. To first order in the derivatives,
\begin{equation}
\left[\frac{p^2}{2\mu}+V(x(p))-E\right]\mathcal A
+i\left[V'\frac{d\mathcal A}{dp}+\frac12\frac{dV'}{dp}\mathcal A\right]=0 .
\end{equation}
The first bracket defines the classical trajectory $x(p)$. The second makes $\mathcal A^2V'$ constant, so $\mathcal A\propto|V'|^{-1/2}$.

For the bound state, $|\phi|^2dp$ on one branch must equal the fraction of the period $2\pi/\omega_v$ spent in $dp$. Since $|\dot p|=|V_1'|$, this fraction is $\omega_v\,dp/(2\pi|V_1'|)$, and
\begin{equation}
\phi_v=\sqrt{\frac{\omega_v}{2\pi|V_1'|}}\;e^{-i\int_0^p x_1dp'} .
\end{equation}
The branch taken is the limb of the well on which the crossing lies. The other limb has no point in common with the repulsive trajectory, and its small contribution is neglected.

For the continuum, write $\mathcal A=N|V_2'|^{-1/2}$. At fixed $p$, $\partial x_2/\partial E=1/V_2'$. The overlap of two states of nearby energy is therefore $N^2\int d\tau\,e^{i(E-E')\tau}$ with $d\tau=dp/|V_2'|$, up to the sign of the exponent. The time $\tau$ runs over the whole collision, from $-\infty$ to $\infty$. The result $2\pi N^2\delta(E-E')$ requires $N=(2\pi)^{-1/2}$.

The overlap is thus
\begin{equation}
\langle\chi_E|\chi_v\rangle=\frac{\sqrt{\omega_v}}{2\pi}\int dp\,\frac{e^{if(p)}}{\sqrt{|V_1'V_2'|}},\qquad
f(p)=\pm\int_0^p(x_1-x_2)\,dp' .
\end{equation}
The amplitude is even in $p$ and $f$ is odd, so only $\cos f$ contributes and the sign of $f$ may be chosen freely. It is chosen so that $f$ rises from $p=0$.

The phase is stationary where $x_1(p)=x_2(p)$. Both potentials then equal $E-p^2/2\mu$ at one position, which must be $x_c$. Hence $p=\pm p_c$ with $p_c=\sqrt{2\mu(E-E_c)}$. The value of $f$ there is the phase-space area between the two trajectories,
\begin{equation}
\Phi=\left|\int_0^{p_c}(x_1-x_2)\,dp\right| .
\end{equation}
From $V_i(x_i)=E-p^2/2\mu$ follows $dx_i/dp=-p/(\mu V_i')$. The curvature at the maximum $p_c$ is therefore
\begin{equation}
f''(p_c)=-\frac{p_c}{\mu}\left|\frac1{V_1'}-\frac1{V_2'}\right|=-\frac{p_c\,\Delta F}{\mu|V_1'V_2'|},\qquad \Delta F=|V_1'-V_2'|_{x_c}.
\end{equation}

As $E\to E_c$ the two stationary points merge, and separate quadratic expansions fail. A cubic has the same structure, so a new variable $s$ is defined by
\begin{equation}
f(p)=\zeta s-\tfrac13s^3 .
\end{equation}
The stationary points $s=\pm\sqrt\zeta$ must correspond to $\pm p_c$, which fixes $\frac23\zeta^{3/2}=\Phi$. Differentiating the map twice gives $f''(dp/ds)^2+f'\,d^2p/ds^2=-2s$. At $p_c$, where $f'=0$,
\begin{equation}
\left(\frac{dp}{ds}\right)^2=\frac{2\sqrt\zeta\,\mu|V_1'V_2'|}{p_c\,\Delta F}.
\end{equation}
The full amplitude $G(s)=|V_1'V_2'|^{-1/2}dp/ds$ is even in $s$ and has the same value at both stationary points. The difference $G(s)-G(\sqrt\zeta)$ vanishes at both stationary points and therefore contains the factor $\zeta-s^2$, the derivative of the phase. One integration by parts turns it into a correction of higher order. At leading order the constant $G(\sqrt\zeta)$ remains, and $\int ds\,e^{i(\zeta s-s^3/3)}=2\pi\,\mathrm{Ai}(-\zeta)$. With the crossing speed $u_c=p_c/\mu$,
\begin{equation}
\langle\chi_E|\chi_v\rangle\simeq\sqrt{\frac{2\omega_v\sqrt\zeta}{u_c\,\Delta F}}\;\mathrm{Ai}(-\zeta),
\end{equation}
and from (\ref{gr})
\begin{equation}
\Gamma_v\simeq\frac{4\pi W^2\omega_v\sqrt{|\zeta|}}{|u_c|\,\Delta F}\,\mathrm{Ai}^2(-\zeta),\qquad |\zeta|=\left(\tfrac32\Phi\right)^{2/3}. \label{main}
\end{equation}

The moduli extend the result below the crossing. There $p_c=iq_c$ with $q_c=\sqrt{2\mu(E_c-E)}$, and on $p=iq$ the positions obey $V_i(x_i)=E+q^2/2\mu$. With $s=i\sigma$ the map reads $f=i(\zeta\sigma+\sigma^3/3)$, whose stationary point is real in $\sigma$ for $\zeta<0$. Then $\frac23|\zeta|^{3/2}=\Phi$, with $\Phi=|\int_0^{q_c}(x_1-x_2)dq|$. The factors $i$ in $\sqrt\zeta$ and $p_c$ cancel.

One condition enters through the bound state. Its momentum cannot exceed $\sqrt{2\mu E}$, where the two limbs meet at the bottom of the well and $V_1'=0$. The derivation assumes that the momenta that build the Airy function stay inside this limit. This is not a sharp bound on the accuracy: for $v=0$ in (d) the limit is only about 10 atomic units, below the momentum scale found in (e), yet (\ref{main}) differs from the golden rule by only 1.2\%.

\subsection*{(c) Limits}

\emph{Close to the crossing.} Straight lines replace the curves: $x_i\simeq x_c+(E-E_c-p^2/2\mu)/V_i'$. With $\kappa=|1/V_1'-1/V_2'|$ at $x_c$,
\begin{equation}
\Phi=\kappa\int_0^{p_c}\frac{p_c^2-p^2}{2\mu}\,dp=\frac{\kappa p_c^3}{3\mu},
\end{equation}
so that $\zeta=(\kappa p_c^3/2\mu)^{2/3}$, or
\begin{equation}
\zeta=(2\mu)^{1/3}\kappa^{2/3}(E_v-E_c),\qquad
\frac{\sqrt\zeta}{u_c}=\mu\left(\frac{\kappa}{2\mu}\right)^{1/3}. \label{lin}
\end{equation}
The width is finite at $E_v=E_c$. In this regime $\Gamma_v$ follows $\mathrm{Ai}^2$ with an argument linear in energy.

\emph{Far above.} For large $\zeta$, $\mathrm{Ai}(-\zeta)\simeq\pi^{-1/2}\zeta^{-1/4}\cos(\Phi-\pi/4)$, and
\begin{equation}
\Gamma_v\simeq\frac{4W^2\omega_v}{u_c\,\Delta F}\cos^2\!\left(\Phi-\frac{\pi}{4}\right). \label{cos}
\end{equation}
During one passage at speed $u_c$ the energies of the two states separate as $\Delta F\,u_ct$. First-order perturbation theory gives the transition probability
\begin{equation}
P=W^2\left|\int dt\,e^{i\Delta F u_ct^2/2}\right|^2=\frac{2\pi W^2}{u_c\,\Delta F},
\end{equation}
the weak-coupling Landau--Zener result. The loss per period is $2\pi\Gamma_v/\omega_v=4P\cos^2(\Phi-\pi/4)$. The molecule passes the crossing twice per period, and the two amplitudes interfere. Averaged over the phase, the loss is $2P$, the sum of two independent passages.

\emph{Far below.} With $\mathrm{Ai}^2(|\zeta|)\simeq e^{-2\Phi}/(4\pi\sqrt{|\zeta|})$,
\begin{equation}
\Gamma_v\simeq\frac{W^2\omega_v}{|u_c|\,\Delta F}\,e^{-2\Phi}.
\end{equation}
The width decays by tunnelling and does not oscillate.

\subsection*{(d) Crossing on the inner limb}

The curves cross at $x_c=-0.2935\,a_0$ and $E_c=0.02328\,E_h$, which corresponds to $v=6.07$. The slopes are $V_1'=-0.1830$ and $V_2'=-0.5862\,E_h/a_0$. Hence $\Delta F=0.4032\,E_h/a_0$ and $\kappa=5.464-1.706=3.76\,a_0/E_h$.

Take $v=9$, with $E_9=0.03318\,E_h$ and $\zeta=0.868$. The frequency is
\[
\omega_9=0.003651-\frac{(0.003651)^2\times9.5}{0.4}=0.00333\,E_h ,
\]
and the crossing speed is $u_c=\sqrt{2\times0.00990/30000}=8.12\times10^{-4}$ a.u. With $\mathrm{Ai}(-0.868)=0.530$, equation (\ref{main}) gives
\[
\Gamma_9=\frac{4\pi(2\times10^{-4})^2(0.00333)(0.932)}{(8.12\times10^{-4})(0.4032)}(0.530)^2
=1.34\times10^{-6}\,E_h .
\]

The numerical golden-rule widths use bound states from diagonalization and continuum states integrated outward and normalized as in (a). Some of them, in $10^{-7}\,E_h$, are compared here with (\ref{main}) and with its linear form (\ref{lin}):
\begin{center}
\begin{tabular}{rrrrr}
$v$ & $\zeta$ & golden rule & area $\Phi$ & linear\\
\hline
3 & $-1.135$ & 0.711 & 0.736 & 0.932\\
6 & $-0.024$ & 6.06 & 6.22 & 6.21\\
9 & 0.868 & 13.28 & 13.38 & 14.12\\
13 & 1.861 & 4.45 & 4.19 & 0.62\\
15 & 2.298 & 0.070 & 0.033 & 3.69\\
20 & 3.268 & 6.81 & 6.80 & 0.47\\
25 & 4.103 & 0.0007 & 0.0049 & 0.118\\
30 & 4.833 & 4.76 & 4.75 & 0.21
\end{tabular}
\end{center}

The widths rise through the crossing, peak at $v=9$, nearly vanish at $v=15$, and peak again at $v=20$ and $30$. The largest is $1.328\times10^{-6}\,E_h$, or $0.292\ \mathrm{cm^{-1}}$, with lifetime $1/\Gamma=18.2$ ps. It is about $4\times10^{-4}$ of $\omega_9$, as the isolated-level treatment requires.

The heights of the later maxima follow from (\ref{cos}). At $v=20$, $\omega_{20}=0.00297\,E_h$ and $u_c=1.72\times10^{-3}$ a.u., so the prefactor is $6.8\times10^{-7}\,E_h$. At $v=30$ the same arithmetic gives $4.8\times10^{-7}\,E_h$. The envelope falls because the crossing is passed faster and less often.

The signed overlap, interpolated smoothly in $v$, vanishes at $v=15.28$, $25.03$ and $35.51$. The zeros of $\mathrm{Ai}(-\zeta)$ lie at $15.19$, $24.91$ and $35.33$. The oscillation therefore follows the Airy function, with an offset of 0.1 to 0.2 of a level.

The largest error of (\ref{main}) against the golden rule is 1.9\% of the largest width. Relative to the width itself the error can be much greater near a zero: at $v=25$ the two values differ by a factor of seven. With the linear $\zeta$ the largest error is 51\% of the largest width. The coefficient in (\ref{lin}) is $(60000)^{1/3}(3.76)^{2/3}\simeq95\,E_h^{-1}$. At $v=20$ this gives $\zeta\simeq4.2$ instead of 3.27, because the curves bend and enclose less area than their tangents do. The linear law is good to about 7\% of the width from $v=5$ to 9, and it places the first zero between $v=13$ and 14.

The golden rule was itself tested by solving the two coupled channels without perturbation theory. Complex scaling turns each resonance into an eigenvalue with imaginary part $-\Gamma/2$. The widths agree within $2.7\times10^{-4}$ of the largest width, which is $3.6\times10^{-10}\,E_h$. The golden-rule value at $v=25$, $7\times10^{-11}\,E_h$, is smaller than this bound, which is the maximum over all levels, so the comparison does not confirm that value. It shows strong suppression, but no lifetime should be read from it.

\subsection*{(e) Sampling by the levels}

The limit $p_c$ of the area integral depends on $E$, but the integrand vanishes there. Differentiation therefore acts on $x_1-x_2$ alone:
\begin{equation}
\frac{d\Phi}{dv}=\omega_v\left|\int_0^{p_c}\left(\frac1{V_1'}-\frac1{V_2'}\right)dp\right|.
\end{equation}
Each term is, up to sign, the time $t_i=\int_0^{p_c}dp/|V_i'|$ from the turning point on curve $i$ to the crossing. On the inner limb both slopes are negative and $d\Phi/dv=\omega_v|t_1-t_2|$. On the outer limb the slopes have opposite signs and $d\Phi/dv=\omega_v(t_1+t_2)$.

Far above the crossing, where (\ref{cos}) applies, the width apart from its slowly varying prefactor has period $\pi$ in $\Phi$. To follow it through integer $v$ requires more than two levels per period, or $d\Phi/dv<\pi/2$. From $v=20$ to 21 the inner crossing gives an advance of 0.323 rad, which means $\pi/0.323\simeq9.7$ levels per oscillation. This matches the distance of 9.75 between the first two zeros.

The outer crossing lies at $x_c=0.5186\,a_0$ and $E_c=0.03275\,E_h$. Here the advance from $v=20$ to 21 is 2.016 rad, or 1.6 levels per oscillation. Since $\cos^2$ does not change when its phase shifts by $\pi$, the sampled widths look locally like an oscillation with advance $\pi-2.016=1.13$ rad, about 2.8 levels long. Near $v=20$ the true oscillation cannot be read from the widths without the calculated $\Phi$. Just above the crossing $p_c\to0$ and $d\Phi/dv\to0$, so the condition is met there on either limb.

Formula (\ref{main}) nevertheless holds there, with a largest error of 0.09\% of the largest width in that case. The condition at the end of (b) can be quantified at $E=E_c$ for both crossings. Near the crossing $f$ contains the cubic term $\kappa p^3/6\mu$, which sets the momentum scale $p_0=(2\mu/\kappa)^{1/3}$ of the Airy function. For the inner crossing $p_0\simeq25$, against a maximum bound momentum $\sqrt{2\mu E_c}\simeq37$ in atomic units. For the outer crossing the slopes $0.096$ and $-0.158\,E_h/a_0$ give $\kappa\simeq16.7\,a_0/E_h$ and $p_0\simeq15$, against 44. At $E_c$ the condition is thus met with a wider margin for the outer crossing. Whether this accounts for the smaller error is not tested here.

Formula (\ref{main}) needs modification if a second crossing adds another amplitude, if $W$ varies appreciably over the region that builds the overlap, or if the coupling is too strong for first-order perturbation theory. The condition $\Gamma_v\ll\omega_v$ is necessary but not sufficient. Below the crossing and near a zero of the width, the first-order amplitude is itself small, so higher orders in $W$ can change $\Gamma_v$ appreciably while it is still much smaller than $\omega_v$. Close to the crossing $P$ is not a suitable measure of the coupling strength, because it diverges as $u_c\to0$ while the width stays finite. The numerical output lists all levels and widths for the inner crossing.

\section*{Table of computed values}
\begin{verbatim}
mu = 30000 m_e, D = 0.2 Eh, a = 1.0 1/a0, W = 2.0e-04 Eh
inner-limb repulsive curve: A = 0.007 Eh, b = 8 1/a0, C = -0.05 Eh
harmonic frequency omega0 = 0.003651 Eh
crossing: x = -0.2935 a0, Ec = 0.02328 Eh, at v = 6.07
slopes at crossing: V1' = -0.1830, V2' = -0.5862 Eh/a0
v, E_v (Eh), zeta, widths (Eh): golden rule, area Airy, linear Airy
 0 0.00182  -2.806 5.568e-10 5.502e-10 5.999e-09
 1 0.00544  -2.123 4.874e-09 5.014e-09 1.633e-08
 2 0.00902  -1.590 2.236e-08 2.313e-08 4.079e-08
 3 0.01258  -1.135 7.110e-08 7.358e-08 9.322e-08
 4 0.01609  -0.730 1.751e-07 1.809e-07 1.941e-07
 5 0.01958  -0.363 3.538e-07 3.643e-07 3.661e-07
 6 0.02303  -0.024 6.063e-07 6.217e-07 6.210e-07
 7 0.02645   0.292 8.990e-07 9.172e-07 9.378e-07
 8 0.02983   0.588 1.166e-06 1.183e-06 1.242e-06
 9 0.03318   0.868 1.328e-06 1.338e-06 1.412e-06
10 0.03650   1.134 1.323e-06 1.321e-06 1.325e-06
11 0.03979   1.387 1.135e-06 1.120e-06 9.558e-07
12 0.04304   1.629 8.105e-07 7.862e-07 4.433e-07
13 0.04626   1.861 4.448e-07 4.192e-07 6.155e-08
14 0.04944   2.084 1.489e-07 1.311e-07 4.305e-08
15 0.05259   2.298 6.967e-09 3.310e-09 3.686e-07
16 0.05571   2.505 4.453e-08 5.592e-08 7.286e-07
17 0.05880   2.705 2.204e-07 2.417e-07 7.672e-07
18 0.06185   2.899 4.462e-07 4.683e-07 4.334e-07
19 0.06487   3.086 6.233e-07 6.368e-07 6.514e-08
20 0.06785   3.268 6.814e-07 6.804e-07 4.661e-08
21 0.07080   3.445 6.029e-07 5.878e-07 3.677e-07
22 0.07372   3.616 4.247e-07 4.013e-07 6.169e-07
23 0.07661   3.783 2.185e-07 1.959e-07 4.750e-07
24 0.07946   3.945 6.006e-08 4.668e-08 1.226e-07
25 0.08228   4.103 6.652e-11 4.890e-10 1.181e-08
26 0.08506   4.256 4.826e-08 6.158e-08 2.654e-07
27 0.08781   4.406 1.742e-07 1.946e-07 5.100e-07
28 0.09053   4.552 3.227e-07 3.421e-07 3.961e-07
29 0.09321   4.694 4.366e-07 4.474e-07 8.828e-08
30 0.09587   4.833 4.764e-07 4.746e-07 2.132e-08
31 0.09848   4.969 4.324e-07 4.186e-07 2.687e-07
32 0.10107   5.101 3.242e-07 3.029e-07 4.465e-07
33 0.10362   5.231 1.904e-07 1.687e-07 2.890e-07
34 0.10614   5.357 7.416e-08 5.867e-08 3.487e-08
35 0.10862   5.480 8.568e-09 3.668e-09 5.423e-08
36 0.11107   5.601 7.675e-09 1.413e-08 2.956e-07
37 0.11349   5.719 6.456e-08 7.956e-08 3.820e-07
38 0.11588   5.834 1.560e-07 1.744e-07 1.861e-07
39 0.11823   5.946 2.514e-07 2.672e-07 4.809e-09
40 0.12055   6.056 3.225e-07 3.308e-07 9.703e-08
zeros in v from signed overlap: 15.28 25.03 35.51
zeros in v from Ai(-zeta): 15.19 24.91 35.33
largest width: v = 9, 1.328e-06 Eh = 0.292 cm^-1, lifetime 18.21 ps
largest error / peak width: area 0.0192, linear 0.5149
same for cosine form, v = 20 to 40: 0.0234
golden rule against complex scaling, error / peak: 2.7e-04
outer-limb repulsive curve: A = 0.25 Eh, b = 3 1/a0, C = -0.02 Eh
outer crossing: x = 0.5186 a0, Ec = 0.03275 Eh, area-law error / peak 0.0009
phase advance v = 20 to 21: inner 0.323 rad, outer 2.016 rad
\end{verbatim}
